# How the Dirac Hamiltonian reproduces the Schrödinger A² term, part 3

The task is to find where the physics of the Schrödinger term $A^2/2$ resides in the Dirac Hamiltonian $H_0+H_1$, with $H_0=c\,\boldsymbol\alpha\cdot\mathbf p+\beta c^2+V$ and $H_1=c\,\boldsymbol\alpha\cdot\mathbf A$. Hartree atomic units are used, $c=1/\alpha=137.035999$, and energies include the rest energy.

(a) The second-order energy of level $a$ is $E_2=E^++E^-$, split by the sign of the intermediate energy $E_n$. With a filled negative-energy sea, $E^-$ comes from virtual pairs blocked by $a$.

(b) Closure, $\sum_n\lvert\langle n\rvert\boldsymbol\alpha\cdot\mathbf A\lvert a\rangle\rvert^2=\langle A^2\rangle$, and denominators near $2c^2$ give $E^-\approx\tfrac12\langle A^2\rangle$.

(c) Exactly, with $M=\beta\mu$ and $\mu=\mathbf A\cdot\mathbf p+\tfrac12\boldsymbol\Sigma\cdot\mathbf B$,

$$E_2=\tfrac12\langle\beta A^2\rangle-\frac{1}{4c}\langle\{\mu,\boldsymbol\alpha\cdot\mathbf A\}\rangle+\sum_{n\ne a}\frac{\lvert M_{na}\rvert^2}{E_a-E_n}.$$

(d) For 1s with $V=-Z/r$ and $\mathbf A=\tfrac12\mathbf B\times\mathbf r$: $x=(Z\alpha)^2$, $\gamma=\sqrt{1-(Z\alpha)^2}$, $E_a=\gamma c^2=c^2+\epsilon_a$, $E_{\rm NR}=B^2/4Z^2$. $S^-$ is the negative-energy part of $\langle A^2\rangle$, and $\bar D=c^2S^-/E^-$ is the mean denominator. The positive-energy share is $x/2$ and $\bar D/2c^2=1+\tfrac14x+\dots$ A program sums over a finite Laguerre basis.

(f) A free electron at rest scatters a photon $\omega,\mathbf n,\boldsymbol\varepsilon$ (frequency, direction, real polarization) into $\omega',\mathbf n',\boldsymbol\varepsilon'$ at angle $\theta$. Let $\eta=\omega/c^2$, $\mathbf k=\omega\mathbf n/c$, $\mathbf k'=\omega'\mathbf n'/c$, $E_p^2=c^4+c^2p^2$, and let $\Lambda_\pm(\mathbf p)$ project on energy $\pm E_p$. Then $c^2(\omega-\omega')=\omega\omega'(1-\cos\theta)$, and with final electron energy $E'$,

$$\frac{d\sigma}{d\Omega}=r_e^2\Big(\frac{\omega'}{\omega}\Big)^2\frac{E'}{c^2}\lvert\mathcal M\rvert^2,\qquad r_e=\frac1{c^2},$$

$$\mathcal M^\pm=c^2u'^\dagger\left[\frac{\boldsymbol\alpha\cdot\boldsymbol\varepsilon'\,\Lambda_\pm(\mathbf k)\,\boldsymbol\alpha\cdot\boldsymbol\varepsilon}{c^2+\omega\mp E_k}+\frac{\boldsymbol\alpha\cdot\boldsymbol\varepsilon\,\Lambda_\pm(-\mathbf k')\,\boldsymbol\alpha\cdot\boldsymbol\varepsilon'}{c^2-\omega'\mp E_{k'}}\right]u .$$

Write $\sigma_{\mathbf b}=\boldsymbol\sigma\cdot\mathbf b$, $\mathbf q=\mathbf n-\mathbf n'$, $u=(s,0)$, $u'\approx(s',\tfrac12\eta\,\sigma_{\mathbf q}s')$. The upper-right and lower-right blocks of $\Lambda_+(\mathbf k)$ are $\tfrac12\eta\,\sigma_{\mathbf n}$ and $\eta^2/4$ to leading order. In $\mathcal M^-$ the numerators are $\sigma_{\boldsymbol\varepsilon'}\sigma_{\boldsymbol\varepsilon}$ and $\sigma_{\boldsymbol\varepsilon}\sigma_{\boldsymbol\varepsilon'}$ up to $O(\eta^2)$, over $2c^2(1+\eta/2)$ and $2c^2(1-\eta/2)$ respectively. Hence

$$\mathcal M^-=\tfrac12\{\sigma_{\boldsymbol\varepsilon'},\sigma_{\boldsymbol\varepsilon}\}-\tfrac{\eta}{4}[\sigma_{\boldsymbol\varepsilon'},\sigma_{\boldsymbol\varepsilon}]+O(\eta^2)=\boldsymbol\varepsilon\cdot\boldsymbol\varepsilon'-\tfrac{i\eta}{2}\,\boldsymbol\sigma\cdot(\boldsymbol\varepsilon'\times\boldsymbol\varepsilon)+O(\eta^2).$$

The leading term is the amplitude of $A^2/2$; the two time orderings supply one half each and their spin terms cancel at $\eta=0$.

*Positive part.* The first numerator is $\tfrac14\eta^2(\sigma_{\boldsymbol\varepsilon'}\sigma_{\boldsymbol\varepsilon}+\sigma_{\mathbf q}\sigma_{\boldsymbol\varepsilon'}\sigma_{\mathbf n}\sigma_{\boldsymbol\varepsilon})$ over $+c^2\eta$. The second, with $\mathbf n\to-\mathbf n'$ and the polarizations exchanged, is $\tfrac14\eta^2(\sigma_{\boldsymbol\varepsilon}\sigma_{\boldsymbol\varepsilon'}-\sigma_{\mathbf q}\sigma_{\boldsymbol\varepsilon}\sigma_{\mathbf n'}\sigma_{\boldsymbol\varepsilon'})$ over $-c^2\eta$. Hence

$$\mathcal M^+=\tfrac\eta4\Big\{[\sigma_{\boldsymbol\varepsilon'},\sigma_{\boldsymbol\varepsilon}]+\sigma_{\mathbf q}\big(\sigma_{\boldsymbol\varepsilon'}\sigma_{\mathbf n}\sigma_{\boldsymbol\varepsilon}+\sigma_{\boldsymbol\varepsilon}\sigma_{\mathbf n'}\sigma_{\boldsymbol\varepsilon'}\big)\Big\}+O(\eta^2).$$

Its spin-independent part is half the trace. Applying $\sigma_{\mathbf a}\sigma_{\mathbf b}=\mathbf a\cdot\mathbf b+i\boldsymbol\sigma\cdot(\mathbf a\times\mathbf b)$ to each pair gives $\tfrac12\mathrm{tr}\,\sigma_{\mathbf a}\sigma_{\mathbf b}\sigma_{\mathbf c}\sigma_{\mathbf d}=(\mathbf a\cdot\mathbf b)(\mathbf c\cdot\mathbf d)-(\mathbf a\times\mathbf b)\cdot(\mathbf c\times\mathbf d)=(\mathbf a\cdot\mathbf b)(\mathbf c\cdot\mathbf d)-(\mathbf a\cdot\mathbf c)(\mathbf b\cdot\mathbf d)+(\mathbf a\cdot\mathbf d)(\mathbf b\cdot\mathbf c)$. With $\mathbf n\cdot\boldsymbol\varepsilon=\mathbf n'\cdot\boldsymbol\varepsilon'=0$ and $\mathbf q\cdot\mathbf n=-\mathbf q\cdot\mathbf n'=1-\cos\theta$, the first product gives $-(1-\cos\theta)\,\boldsymbol\varepsilon\cdot\boldsymbol\varepsilon'-(\mathbf n'\cdot\boldsymbol\varepsilon)(\mathbf n\cdot\boldsymbol\varepsilon')$ and the second gives the negative of this. The commutator is traceless. So $\mathcal M^+$ is a pure spin amplitude at order $\eta$, and its scalar part is $O(\eta^2)$.

*Example.* Take $\mathbf n=\hat{\mathbf z}$, $\boldsymbol\varepsilon=\hat{\mathbf x}$, $\mathbf n'=(\sin\theta,0,\cos\theta)$, $\boldsymbol\varepsilon'=(\cos\theta,0,-\sin\theta)$. Then $\boldsymbol\varepsilon'\times\boldsymbol\varepsilon=-\sin\theta\,\hat{\mathbf y}$, so $\mathcal M^-=\cos\theta+\tfrac i2\eta\sin\theta\,\sigma_y$. Also $\sigma_{\mathbf n}\sigma_{\boldsymbol\varepsilon}=\sigma_{\mathbf n'}\sigma_{\boldsymbol\varepsilon'}=i\sigma_y$, so the second term in the braces is $\sigma_{\mathbf q}\sigma_{\boldsymbol\varepsilon+\boldsymbol\varepsilon'}\,i\sigma_y$, whose spin part is $\mathbf q\cdot(\boldsymbol\varepsilon+\boldsymbol\varepsilon')\,i\sigma_y=-2\sin\theta\,i\sigma_y$; the commutator adds the same, and $\mathcal M^+=-i\eta\sin\theta\,\sigma_y$. For $\omega=300$ hartree ($8.163$ keV) and $\theta=60^\circ$, $\eta=0.01598$, $\omega'=297.623$ hartree and $\eta\sin\theta=0.01384$. The predicted $\mathcal M^-=0.5+0.00692\,i\sigma_y$ and $\mathcal M^+=-0.01384\,i\sigma_y$ compare with the exact sums over the diagonalized intermediate states, $0.49991+0.00689\,i\sigma_y$ and $3.2\times10^{-5}-0.01378\,i\sigma_y$. All differences are below $\eta^2=2.6\times10^{-4}$. The program asserts the expansion of $\mathcal M^-$, the $O(\eta^2)$ bound on the scalar part of $\mathcal M^+$ and its linear growth with $\omega$. It also checks $\mathcal M^++\mathcal M^-$ at $\omega=c^2$ against the Klein–Nishina formula, which is not used in the derivation.

*Cross section.* For $\eta\to0$, $d\sigma/d\Omega=r_e^2(\boldsymbol\varepsilon\cdot\boldsymbol\varepsilon')^2$. Polarizations in the scattering plane give $\cos^2\theta$, those normal to it give 1, mixed pairs give 0. Averaging over the initial and summing over the final polarization gives $\tfrac12r_e^2(1+\cos^2\theta)$, and

$$\sigma_T=2\pi\cdot\tfrac12r_e^2\big(2+\tfrac23\big)=\frac{8\pi}{3}r_e^2=8.37758\times(5.32514\times10^{-5})^2=2.37564\times10^{-8}\ \text{bohr}^2 .$$

At $\omega=0.1$ hartree the cross section from $\mathcal M^-$ alone is $2.37561\times10^{-8}$ bohr², or $0.6652$ barn, and that from $\mathcal M^+$ alone is $8.4\times10^{-19}$ bohr². The deficit of about $10^{-5}$ relative to $\sigma_T$ is the recoil factor: $(\omega'/\omega)^2\approx1-2\eta(1-\cos\theta)$ averages to $1-2\eta$ over a distribution even in $\cos\theta$, and $2\eta=2\times0.1\times5.3\times10^{-5}=1.1\times10^{-5}$.

## (g) The bound electron and the gauge dependence of the split

*For a bound electron and a wavelength long compared with the orbit ($\omega\ll Zc$), take elastic scattering with $\boldsymbol\varepsilon=\boldsymbol\varepsilon'=\hat{\mathbf z}$ and continue to imaginary frequency $\omega=i\xi$. Relate the amplitude to the dipole polarizability, find $\mathcal M^\pm$ at low and high frequency, and determine how $E^\pm$ of part (d) respond to a shift of the gauge origin.*

**Solution.** With $e^{i\mathbf k\cdot\mathbf r}\approx1$ and $\Delta_n=E_n-E_a$, the two orderings give

$$\mathcal M=\sum_n\lvert\langle n\rvert c\alpha_z\lvert a\rangle\rvert^2\Big[\frac1{\omega-\Delta_n}-\frac1{\omega+\Delta_n}\Big]=-\sum_n\frac{2\Delta_n\lvert\langle n\rvert c\alpha_z\lvert a\rangle\rvert^2}{\Delta_n^2+\xi^2},$$

where $\omega^2=-\xi^2$ removes the poles. From $[p_z,z]=-i$ follows $c\alpha_z=i[H_0,z]$, so $\langle n\rvert c\alpha_z\lvert a\rangle=i\Delta_nz_{na}$. With $f_n=2\Delta_n\lvert z_{na}\rvert^2$ and $\Delta^2/(\Delta^2+\xi^2)=1-\xi^2/(\Delta^2+\xi^2)$,

$$\mathcal M=-\sum_nf_n+\xi^2\alpha_d(i\xi),\qquad\alpha_d(i\xi)=\sum_n\frac{f_n}{\Delta_n^2+\xi^2}.$$

Expanding the double commutator and inserting a complete set, $\langle[z,[H_0,z]]\rangle=\langle2zH_0z-z^2H_0-H_0z^2\rangle=\sum_nf_n$. Here $[z,-ic\alpha_z]=0$, so the oscillator strengths of both sets sum to zero and

$$\mathcal M^++\mathcal M^-=\xi^2\alpha_d(i\xi).$$

For $\xi\ll c^2$ the argument of (b), with $\Delta_n\approx-2c^2$ and $\alpha_z^2=1$, gives $\mathcal M^-\approx4c^2\cdot c^2/4c^4=1$, independent of $\xi$ up to relative $\xi^2/4c^4$. The positive part is

$$\mathcal M^+=-\sum_{n\in+}f_n\frac{\Delta_n^2}{\Delta_n^2+\xi^2}.$$

At $\xi=0$ the total vanishes, so $\sum_+f_n=\mathcal M^-(0)=1-O((Z\alpha)^2)$. In Schrödinger theory the double commutator equals 1, which is the Thomas–Reiche–Kuhn rule; in Dirac theory that value is reached by the positive-energy sum as minus the negative-energy sum. The vanishing total is gauge invariance: a constant $\mathbf A_c$ is removed by the phase $e^{-i\mathbf A_c\cdot\mathbf r}$, since $(\mathbf p+\mathbf A_c)e^{-i\mathbf A_c\cdot\mathbf r}\psi=e^{-i\mathbf A_c\cdot\mathbf r}\mathbf p\,\psi$, and cannot shift a bound level. At small real frequency $\mathcal M=-\omega^2\alpha_d(0)$, the Rayleigh amplitude. For the ground state all positive-energy $f_n$ are non-negative, $\lvert\mathcal M^+\rvert$ falls monotonically with $\xi$ and becomes small once $\xi$ exceeds the $\Delta_n\sim Z^2$ that carry the strength, and $\mathcal M^-\approx1$ remains: the Thomson amplitude, in the window $Z^2\ll\xi\ll Zc$.

For hydrogen the sums give $\mathcal M^-=0.9999$ at $\xi=0$, $1$ and $10$ hartree, and $\mathcal M^+=-1.0000$, $-0.2575$, $-0.0076$. At $\xi=1$, $0.9999-0.2575=0.7424$, equal to $\xi^2\alpha_d=0.7424$ computed from the matrix elements of $z$; at $\xi=10$, $0.9999-0.0076=0.9923$ against $0.9924$, equal within the rounding of the printed digits. The program asserts this identity to an absolute $3\times10^{-5}$, a tolerance set by the slow convergence of the basis for the lower component, so the fourth decimal is uncertain by one unit. The printed $\mathcal M^-=0.9999$ is pulled below a rounding edge by this basis error, and the converged value is $0.99996$ at all three frequencies: the estimate $1-\tfrac56(Z\alpha)^2$ given below is $0.99996$ for hydrogen, which rounds to $1.0000$ like $-\mathcal M^+(0)$. The static polarizability is $4.49975$ bohr³. The static values are $\mathcal M^\pm=\mp0.9956$ for $Z=10$ and $\mp0.9830$ for $Z=20$; the program asserts the cancellation and that $1-\mathcal M^-$ scales as $Z^2$.

The printed coefficients $(1-\mathcal M^-)/(Z\alpha)^2$ are $0.82$ and $0.80$. An estimate is available. For a free electron of momentum $\mathbf p$ a constant $A\hat{\mathbf z}$ shifts the level to $E_{\mathbf p+\mathbf A}$, and only negative-energy states of the same momentum contribute in second order, so $\mathcal M^-=\partial^2E_p/\partial p_z^2=c^2/E_p-c^4p_z^2/E_p^3\approx1-p^2/2c^2-p_z^2/c^2$. Averaged with $\langle p^2\rangle=Z^2$ and $\langle p_z^2\rangle=Z^2/3$ this is $1-\tfrac56(Z\alpha)^2$. That the potential leaves this coefficient unchanged is a conjecture here, suggested by the cancellation of $V$ between $\epsilon_a=p^2/2+V$ and $p^2/2-V$ in the denominator; the printed values are compatible with it.

Moving the gauge origin to $\mathbf R$ gives $\mathbf A=\tfrac12\mathbf B\times\mathbf r+\mathbf A_c$ with $\mathbf A_c=-\tfrac12\mathbf B\times\mathbf R$. The first piece leads from 1s to states of even parity ($s_{1/2},d_{3/2}$) and the second to states of odd parity, so there are no cross terms in $E^\pm$. Comparing the static sum of (a) with $\mathcal M$ at $\xi=0$, the second piece adds $\tfrac12A_c^2\mathcal M^\pm(0)$, independent of direction because a symmetric traceless tensor has no matrix elements within a $j=\tfrac12$ level. With $R_\perp$ the distance of the origin from the field line through the nucleus,

$$\Delta E^-=\tfrac18B^2R_\perp^2\,\mathcal M^-(0)=-\Delta E^+ .$$

Only $E^++E^-$ is observable. The statement that diamagnetism comes from the negative-energy states has the same standing as the statement that it comes from $A^2/2$: in each gauge the two agree to leading order, and the remainder $E^+$ is small for 1s only when the origin lies on or near the field line through the nucleus, $R_\perp\ll1/Z$, since $\Delta E^+/E_{\rm NR}\approx-\tfrac12Z^2R_\perp^2$.

## (h) Where the identification fails

*State which steps fail as $Z\alpha$ or $\omega/c^2$ grows, and what remains valid as the level approaches the negative-energy continuum.*

**Solution.** The result of (b) rests on two approximations: closure over the negative-energy states alone, and a common denominator $2c^2$. The computed sums measure both.

| $Z$ | $Z\alpha$ | $S^-/\langle A^2\rangle$ | $\bar D/2c^2$ |
|---|---|---|---|
| 1 | 0.0073 | 0.99997 | 1.00001 |
| 20 | 0.1459 | 0.9894 | 1.0053 |
| 50 | 0.3649 | 0.9337 | 1.0315 |
| 80 | 0.5838 | 0.8291 | 1.0782 |
| 100 | 0.7297 | 0.7285 | 1.1227 |

At $Z=20$, $x=0.0213$, so that $1-x/2=0.9893$ and $1+x/4=1.0053$, in line with (d). At $Z=100$ the ratio $E^-/\tfrac12\langle A^2\rangle$, which is the share divided by the denominator, is $0.7285/1.1227=0.649$. The gap between $a$ and the edge of the lower continuum, $(1+\gamma)c^2$, shrinks with $Z$, yet the mean denominator grows. To first order in $x$ this was derived in (d): the states reached lie below the edge by their kinetic energy and by $+Z/r$, the repulsion felt by the positron, and these outweigh the binding of $a$. In the range computed, the larger error is the loss of closure.

For a point nucleus $\gamma$ is real only for $Z\alpha<1$, and $E_a=\gamma c^2$ stays positive. For an extended nucleus the level continues downward and reaches $-c^2$ at a charge of roughly 170. Near that point the denominators $E_a-E_n$ start at values far below $2c^2$, the lower component of $a$ is not small, and neither approximation of (b) has a basis. The small gap does not make the mean denominator small: as in the table, the states reached lie far below the edge, $\bar D$ stays above $2c^2$, and the loss of closure remains the larger error. The expression of (c) used only that $V$ is local and that $a$ is a discrete level, so it stays exact, but $\langle\beta A^2\rangle$ is then no longer close to $\langle A^2\rangle$ and the other two terms have no small parameter. Beyond the critical charge the level is a resonance inside the lower continuum; the division of states into a sea and a separate level $a$, on which (a) rests, is lost, and the denominators pass through zero. This regime is not computed here.

In scattering the corrections to $\mathcal M^-$ begin at order $\eta$ in the spin part and $\eta^2$ in the scalar part, and $\mathcal M^+$ grows as $\eta$, so for $\omega\sim c^2$ no single set of states represents $A^2/2$. For a bound electron the emission-first denominator $E_a-\omega'-E_n$ of $\mathcal M^-$ vanishes when $\omega'$ reaches $E_a-E_n\approx2c^2$, the energy of the pair whose creation into state $a$ is blocked; a term $A^2/2$, being independent of frequency, cannot describe that threshold.

## Values computed for the example and the checks

```
c = 137.035999 a.u.
squared angular factors kappa=-1, +2: 0.444444, 0.222222
1s in uniform B; ratios to E_NR = 1/(4Z^2) hartree per (a.u. of B)^2
Z=1: Z*alpha=0.00730 Em/E_NR=0.999929 Ep/E_NR=-1.646e-09
   neg. share of <A^2>=0.999973 mean denominator/(2c^2)=1.00001 1-(4/3)(Za)^2=0.999929
Z=20: Z*alpha=0.14595 Em/E_NR=0.971932 Ep/E_NR=-2.464e-04
   neg. share of <A^2>=0.989365 mean denominator/(2c^2)=1.00526 1-(4/3)(Za)^2=0.971599
Z=50: Z*alpha=0.36487 Em/E_NR=0.833796 Ep/E_NR=-7.850e-03
   neg. share of <A^2>=0.933701 mean denominator/(2c^2)=1.03153 1-(4/3)(Za)^2=0.822495
Z=80: Z*alpha=0.58379 Em/E_NR=0.609290 Ep/E_NR=-4.017e-02
   neg. share of <A^2>=0.829116 mean denominator/(2c^2)=1.07822 1-(4/3)(Za)^2=0.545588
Z=100: Z*alpha=0.72974 Em/E_NR=0.431060 Ep/E_NR=-8.110e-02
   neg. share of <A^2>=0.728450 mean denominator/(2c^2)=1.12270 1-(4/3)(Za)^2=0.289982
Z=80 Gordon terms/E_NR: beta A^2/2=0.643314 cross=-0.074518 M-sum=0.000324
largest relative residual of Gordon form = 4.4e-08
Z=4: (Em/E_NR-1)/(Za)^2 = -1.3327; positive share/(Za)^2 = 0.5000
power of Z (4 to 8) in Ep/E_NR = 3.986, in M-sum/E_NR = 4.000
H at 10 T: B = 4.25438e-05 a.u., Em B^2 = 4.52462e-10 hartree = 2.9771 MHz
H magnetizability = -0.499964 a.u. = -3.9452e-29 J/T^2
sea model Z=20: E2(sea+1s)-E2(sea) = 4.026656e-04, diagonalization = 4.026595e-04 hartree/a.u.^2
   blocked vacuum term = -4.027994e-04 hartree/a.u.^2
free electron: omega = 300 hartree = 8.163 keV, eta = 0.01598, theta = 60 deg, in-plane
   omega' = 297.623 hartree, eps.eps' = 0.50000
   scalar Mm = 0.49991, scalar Mp = 3.16e-05
   sigma_y part: Mm = 0.00689 i, Mp = -0.01378 i
r_e = 5.32514e-05 bohr; 8 pi r_e^2/3 = 2.37564e-08 bohr^2
omega = 0.1 hartree: sigma from Mm = 2.37561e-08 bohr^2 = 0.6652 barn
   sigma from Mp alone = 8.42e-19 bohr^2
H, xi=0 hartree: Mm=0.9999 Mp=-1.0000 alpha_d=4.49975 bohr^3 xi^2 alpha_d=0.0000
H, xi=1 hartree: Mm=0.9999 Mp=-0.2575 alpha_d=0.74241 bohr^3 xi^2 alpha_d=0.7424
H, xi=10 hartree: Mm=0.9999 Mp=-0.0076 alpha_d=0.00992 bohr^3 xi^2 alpha_d=0.9924
static: Z=10 Mm=0.9956 Mp=-0.9956; Z=20 Mm=0.9830 Mp=-0.9830
(1-Mm)/(Za)^2: Z=10 0.82, Z=20 0.80
```
